**Minimum spread of an electron in a finite quantum well**

The ground-state spread σ of an electron in a finite square well falls, passes through a minimum and then grows as 1/L when the width L is reduced. Here V0 is the well depth, m the effective mass, k0 = √(2mV0)/ħ, and θ = kL/2, with k the wave number inside the well. The program asserts that the closed formulas for the energy, the outside probability, both parts of the variance and the participation length agree with a finite-difference Hamiltonian at seven widths. It also asserts both limiting laws, a single turning point on a dense scan, the position of the minimum for two different wells, and the absence of a second bound state at the best width. For rough GaAs/AlGaAs values (m = 0.067 electron masses, V0 = 0.25 eV) the output puts the minimum at L = 3.85 nm with σ = 1.71 nm. There 22.5 % of the probability but 74 % of the variance lies in the barriers. A heavier barrier mass moves the best width to 3.14 nm, the largest shift among the mass corrections computed.

## Check in Python

```python
"""
Result under test: the ground-state spread sigma of an electron in a finite
square well has a minimum as the well width L is reduced, then grows as 1/L.
Symbols: V0 well depth, m effective mass (in electron masses),
k0 = sqrt(2 m V0)/hbar, k and kappa the wave number inside and the decay rate
outside, theta = k L/2. Then k = k0 cos(theta), kappa = k0 sin(theta),
k0 L/2 = theta/cos(theta) and E = V0 cos(theta)^2.
Closed formulas are compared with a finite-difference Hamiltonian.
Lengths are in nm, energies in eV, fields in V/nm unless labelled otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m_e), eV nm^2

# Rough typical values for GaAs between AlGaAs barriers (about 30 % Al)
MASS, BARRIER_MASS, V0 = 0.067, 0.092, 0.25
GAP_WELL, GAP_BARRIER = 1.42, 1.80             # eV
MONOLAYER, PERMITTIVITY = 0.283, 12.9          # nm, relative
FIELD = 0.005                                # V/nm, equals 0.05 MV/cm
SHEET = 0.005                                # nm^-2, equals 5e11 cm^-2
TEMPERATURE = 300.0                          # K
BARRIER_THICKNESS = 10.0                     # nm
K0 = np.sqrt(MASS * V0 / HB)


def scaled_parts(theta):
    """Half width, inside and outside variance, outside probability and
    participation length, with lengths in units of 1/k0."""
    c, s = np.cos(theta), np.sin(theta)
    a = theta / c
    norm = a + 1 / s
    inside = (a**3 / 3 + a**2 * s + a * (c**2 - s**2) / (2 * c**2)
              - s / (2 * c**2)) / norm
    outside = c**2 * (a**2 / s + a / s**2 + 1 / (2 * s**3)) / norm
    p_out = c**2 / (1 + a * s)
    fourth = 0.75 * a + s + np.sin(4 * theta) / (16 * c) + c**4 / (2 * s)
    return a, inside, outside, p_out, norm**2 / fourth


def formula_state(width):
    """Energy, kappa, outside probability, variances, participation length."""
    half = K0 * width / 2
    theta = brentq(lambda t: t - half * np.cos(t), 0, np.pi / 2, xtol=1e-14)
    _, v_in, v_out, p_out, part = scaled_parts(theta)
    return (V0 * np.cos(theta)**2, K0 * np.sin(theta), p_out,
            v_in / K0**2, v_out / K0**2, part / K0)


def formula_spread(width):
    state = formula_state(width)
    return np.sqrt(state[3] + state[4])


def grid_state(width, m_well=MASS, m_barrier=MASS, depth=V0, field=0.0,
               reach=100.0, step=0.025):
    """Finite differences; the interfaces lie midway between grid points."""
    n = round(reach / step)
    x = (np.arange(-n, n) + 0.5) * step
    inside = np.abs(x) < width / 2
    mass = np.where(inside, m_well, m_barrier)
    bond_mass = np.concatenate(
        ([mass[0]], (mass[1:] + mass[:-1]) / 2, [mass[-1]]))
    bond = HB / (step**2 * bond_mass)
    diagonal = bond[1:] + bond[:-1] + np.where(inside, 0, depth) + field * x
    energy, vectors = eigh_tridiagonal(diagonal, -bond[1:-1], select='i',
                                       select_range=(0, 1))
    p = vectors[:, 0]**2
    p = p / p.sum()
    square = p * (x - np.sum(p * x))**2
    return dict(energy=energy[0], second=energy[1], p_out=p[~inside].sum(),
                v_in=square[inside].sum(), v_out=square[~inside].sum(),
                spread=np.sqrt(square.sum()), part=step / np.sum(p**2))


def grid_minimum(widths, mass, depth):
    """Width and value of the smallest spread, from grid solutions only."""
    values = [grid_state(w, mass, mass, depth, reach=40.0)['spread']
              for w in widths]
    curve = np.polynomial.Polynomial.fit(widths, values, 6)
    best = minimize_scalar(curve, bounds=(widths[0], widths[-1]),
                           method='bounded', options={'xatol': 1e-8})
    return best.x, best.fun


def two_mass_state(width, gap_well=np.inf, gap_barrier=np.inf):
    """Different masses, optionally energy dependent; flux is continuous."""
    a = width / 2

    def local(energy):
        mw = MASS * (1 + energy / gap_well)
        mb = BARRIER_MASS * (1 + (energy - V0) / gap_barrier)
        return (mw, mb, np.sqrt(mw * energy / HB),
                np.sqrt(mb * (V0 - energy) / HB))

    def mismatch(energy):
        mw, mb, k, q = local(energy)
        return k * np.sin(k * a) * mb - q * np.cos(k * a) * mw

    energy = brentq(mismatch, 1e-9, V0 - 1e-9, xtol=1e-14)
    mw, mb, k, q = local(energy)
    edge = np.cos(k * a)**2
    moments = []
    for power in (0, 2):
        core = quad(lambda x: x**power * np.cos(k * x)**2, 0, a)[0]
        tail = quad(lambda s: (a + s)**power * edge * np.exp(-2 * q * s),
                    0, 25 / q)[0]
        moments.append(core + tail)
    return energy, np.sqrt(moments[1] / moments[0]), mw, mb


# Hard walls: the width factor from its defining integral
HARD = np.sqrt(1 / 12 - 1 / (2 * np.pi**2))
hard_integral = quad(lambda u: 2 * u**2 * np.cos(np.pi * u)**2, -0.5, 0.5)[0]
assert abs(np.sqrt(hard_integral) - HARD) < 1e-10

# Closed formulas against the grid, from wide to narrow wells
TABLE = [12.0, 8.0, 6.0, 4.0, 3.0, 2.0, 1.0]
for w in TABLE:
    e, q, p_out, v_in, v_out, part = formula_state(w)
    g = grid_state(w)
    assert abs(e - g['energy']) < 1e-3 * V0
    assert abs(p_out - g['p_out']) < 2e-3
    assert abs(v_in - g['v_in']) < 3e-3 * (v_in + v_out)
    assert abs(v_out - g['v_out']) < 3e-3 * (v_in + v_out)
    assert abs(part / g['part'] - 1) < 3e-3

# The universal curve: one minimum, opposite trends of its two parts
theta_scan = np.linspace(0.02, np.pi / 2 - 0.02, 4000)
a_scan, in_scan, out_scan, _, _ = scaled_parts(theta_scan)
slope_sign = np.sign(np.diff(in_scan + out_scan))
assert slope_sign[0] < 0 < slope_sign[-1]
assert np.count_nonzero(np.diff(slope_sign)) == 1
assert np.all(np.diff(a_scan) > 0)
assert np.all(np.diff(in_scan) > 0) and np.all(np.diff(out_scan) < 0)

best = minimize_scalar(lambda t: sum(scaled_parts(t)[1:3]), bounds=(0.3, 1.4),
                       method='bounded', options={'xatol': 1e-10})
k0_width = 2 * scaled_parts(best.x)[0]
k0_spread = np.sqrt(best.fun)
L_BEST, S_BEST = k0_width / K0, k0_spread / K0

# Position of the minimum found on the grid, for two unlike wells
grid_L, grid_S = grid_minimum(np.arange(30, 51) * 0.1, MASS, V0)
assert abs(grid_L - L_BEST) < 0.02 and abs(grid_S / S_BEST - 1) < 2e-3
other_mass, other_depth = 0.2, 0.4
other_k0 = np.sqrt(other_mass * other_depth / HB)
other_L, other_S = grid_minimum(np.arange(28, 45) * 0.05,
                                other_mass, other_depth)
assert abs(other_L * other_k0 / k0_width - 1) < 0.01
assert abs(other_S * other_k0 / k0_spread - 1) < 3e-3

# Limiting laws against the grid
narrow = grid_state(0.3, reach=200.0)['spread']
narrow_law = 2 * HB / (np.sqrt(2) * MASS * V0 * 0.3)
assert abs(narrow / narrow_law - 1) < 0.01
wide = grid_state(40.0, reach=60.0)['spread']
assert abs(wide / (HARD * (40.0 + 2 / K0)) - 1) < 0.01

# One bound state at the best width, a second one in a wider well
L_GRID = round(L_BEST / 0.05) * 0.05
assert k0_width < np.pi
assert grid_state(L_GRID)['second'] > V0 > grid_state(6.0)['second']

# Marker widths
half_probability = brentq(lambda w: formula_state(w)[2] - 0.5, 0.2, 8)
half_variance = brentq(
    lambda w: formula_state(w)[4] - formula_state(w)[3], 0.2, 12)
twin = brentq(lambda w: formula_spread(w) - formula_spread(8.0), 0.2, L_BEST)
part_best = minimize_scalar(lambda t: scaled_parts(t)[4], bounds=(0.2, 1.4),
                            method='bounded', options={'xatol': 1e-10})
L_PART = 2 * scaled_parts(part_best.x)[0] / K0

# Neglected effects: unequal and energy-dependent masses
mass_results = []
for gaps in ((np.inf, np.inf), (GAP_WELL, GAP_BARRIER)):
    e, spread, mw, mb = two_mass_state(4.0, *gaps)
    g = grid_state(4.0, mw, mb)
    assert abs(e - g['energy']) < 2e-3 * V0
    assert abs(spread / g['spread'] - 1) < 5e-3
    found = minimize_scalar(lambda w: two_mass_state(w, *gaps)[1],
                            bounds=(1.5, 7.0), method='bounded',
                            options={'xatol': 1e-5})
    mass_results.append((found.x, found.fun))

# Neglected effects: field, temperature, thin barriers, filling, roughness
flat = grid_state(L_GRID, reach=20.0)['spread']
tilted = grid_state(L_GRID, reach=20.0, field=FIELD)['spread']
KT = sc.k * TEMPERATURE / sc.e


def escape_exponent(width):
    binding = V0 - formula_state(width)[0]
    return quad(lambda x: 2 * np.sqrt(
        MASS * max(binding - FIELD * x, 0) / HB), 0, binding / FIELD)[0]


def variance_beyond_barrier(width):
    e, q, p_out, v_in, v_out, _ = formula_state(width)
    far = quad(lambda s: 2 * q * p_out * np.exp(-2 * q * s)
               * (width / 2 + s)**2, BARRIER_THICKNESS,
               BARRIER_THICKNESS + 25 / q)[0]
    return far / (v_in + v_out)


filling = 2 * np.pi * HB * SHEET / MASS
self_field = sc.e * SHEET * 1e18 / (2 * sc.epsilon_0 * PERMITTIVITY) / 1e8
e_best, q_best, p_best, vin_best, vout_best, _ = formula_state(L_BEST)
monolayer_shift = formula_state(L_BEST - MONOLAYER)[0] - e_best

print(f"well mass {MASS} m_e, depth V0 {V0} eV")
print(f"k0 = {K0:.4f} 1/nm, 1/k0 = {1/K0:.3f} nm")
print(f"hard-wall factor sigma/L = {HARD:.4f}")
print("L nm | E meV | 1/kappa nm | P_out | var in, out nm^2 | sigma nm")
for w in TABLE:
    e, q, p_out, v_in, v_out, _ = formula_state(w)
    print(f"{w:4.1f} | {1e3*e:6.1f} | {1/q:5.2f} | {p_out:.3f} | "
          f"{v_in:.3f}, {v_out:.3f} | {np.sqrt(v_in+v_out):.3f}")
print(f"grid sigma at 8, 4, 1 nm: {grid_state(8.0)['spread']:.3f}, "
      f"{grid_state(4.0)['spread']:.3f}, {grid_state(1.0)['spread']:.3f} nm")
print(f"minimum: theta = {best.x:.4f} rad, k0 L = {k0_width:.3f}")
print(f"minimum: k0 sigma = {k0_spread:.4f}")
print(f"best width = {L_BEST:.2f} nm = {10*L_BEST:.1f} angstrom")
print(f"smallest sigma = {S_BEST:.3f} nm = {10*S_BEST:.2f} angstrom")
print(f"best width found on grid = {grid_L:.2f} nm")
print(f"L_best*sqrt(m V0) = {k0_width*np.sqrt(HB):.3f} nm eV^0.5 (m in m_e)")
print(f"hard-wall sigma at best width = {HARD*L_BEST:.3f} nm")
print(f"at best width: E = {1e3*e_best:.1f} meV, 1/kappa = {1/q_best:.2f} nm")
print(f"at best width: outside probability = {100*p_best:.1f} %")
print(f"at best width: outside share of variance = "
      f"{100*vout_best/(vin_best+vout_best):.1f} %")
print(f"width with half the variance outside = {half_variance:.2f} nm")
print(f"width with half the probability outside = {half_probability:.2f} nm")
print(f"second bound state needs L > {np.pi/K0:.2f} nm")
print(f"narrow twin of the 8 nm well = {twin:.2f} nm")
print(f"participation length smallest at L = {L_PART:.2f} nm")
print(f"narrow law at 1 nm: sigma = {2*HB/(np.sqrt(2)*MASS*V0):.2f} nm")
print(f"wide law at 12 nm: sigma = {HARD*(12+2/K0):.3f} nm")
print(f"barrier mass {BARRIER_MASS} m_e: best L {mass_results[0][0]:.2f} nm, "
      f"sigma {mass_results[0][1]:.3f} nm")
print(f"gaps used: well {GAP_WELL} eV, barrier {GAP_BARRIER} eV")
print(f"plus energy-dependent mass: best L {mass_results[1][0]:.2f} nm, "
      f"sigma {mass_results[1][1]:.3f} nm")
print(f"field {FIELD*10:.2f} MV/cm changes sigma at {L_GRID:.2f} nm by "
      f"{100*(tilted/flat-1):.2f} %")
for w in (L_BEST, 1.0):
    b = V0 - formula_state(w)[0]
    print(f"L {w:.2f} nm: binding {1e3*b:.1f} meV = {b/KT:.2f} kT at "
          f"{TEMPERATURE:.0f} K")
    print(f"L {w:.2f} nm: tunnelling exponent with field in barrier only: "
          f"{escape_exponent(w):.2f}")
    print(f"L {w:.2f} nm: variance beyond {BARRIER_THICKNESS:.0f} nm barriers "
          f"{100*variance_beyond_barrier(w):.2g} %")
print(f"sheet density {SHEET*1e14:.1e} cm^-2: filling {1e3*filling:.1f} meV")
print(f"self-field, relative permittivity {PERMITTIVITY}: "
      f"{self_field:.3f} MV/cm")
print(f"one monolayer ({MONOLAYER} nm) narrower at best width: "
      f"E up {1e3*monolayer_shift:.1f} meV")
print(f"1 nm well = {1/MONOLAYER:.1f} monolayers")
print("done: every assertion held")
```

Running it gives:

```
well mass 0.067 m_e, depth V0 0.25 eV
k0 = 0.6630 1/nm, 1/k0 = 1.508 nm
hard-wall factor sigma/L = 0.1808
L nm | E meV | 1/kappa nm | P_out | var in, out nm^2 | sigma nm
12.0 |   24.7 |  1.59 | 0.021 | 6.813, 0.969 | 2.790
 8.0 |   45.4 |  1.67 | 0.053 | 3.296, 1.286 | 2.141
 6.0 |   66.7 |  1.76 | 0.099 | 1.925, 1.564 | 1.868
 4.0 |  105.8 |  1.99 | 0.211 | 0.839, 2.096 | 1.713
 3.0 |  137.2 |  2.24 | 0.329 | 0.429, 2.676 | 1.762
 2.0 |  179.2 |  2.83 | 0.530 | 0.143, 4.157 | 2.074
 1.0 |  226.0 |  4.87 | 0.820 | 0.015, 11.899 | 3.452
grid sigma at 8, 4, 1 nm: 2.141, 1.713, 3.451 nm
minimum: theta = 0.8460 rad, k0 L = 2.552
minimum: k0 sigma = 1.1351
best width = 3.85 nm = 38.5 angstrom
smallest sigma = 1.712 nm = 17.12 angstrom
best width found on grid = 3.85 nm
L_best*sqrt(m V0) = 0.498 nm eV^0.5 (m in m_e)
hard-wall sigma at best width = 0.696 nm
at best width: E = 109.9 meV, 1/kappa = 2.01 nm
at best width: outside probability = 22.5 %
at best width: outside share of variance = 73.7 %
width with half the variance outside = 5.55 nm
width with half the probability outside = 2.12 nm
second bound state needs L > 4.74 nm
narrow twin of the 8 nm well = 1.89 nm
participation length smallest at L = 3.21 nm
narrow law at 1 nm: sigma = 3.22 nm
wide law at 12 nm: sigma = 2.714 nm
barrier mass 0.092 m_e: best L 3.14 nm, sigma 1.551 nm
gaps used: well 1.42 eV, barrier 1.8 eV
plus energy-dependent mass: best L 3.21 nm, sigma 1.568 nm
field 0.05 MV/cm changes sigma at 3.85 nm by 1.28 %
L 3.85 nm: binding 140.1 meV = 5.42 kT at 300 K
L 3.85 nm: tunnelling exponent with field in barrier only: 18.55
L 3.85 nm: variance beyond 10 nm barriers 0.063 %
L 1.00 nm: binding 24.0 meV = 0.93 kT at 300 K
L 1.00 nm: tunnelling exponent with field in barrier only: 1.32
L 1.00 nm: variance beyond 10 nm barriers 20 %
sheet density 5.0e+11 cm^-2: filling 17.9 meV
self-field, relative permittivity 12.9: 0.035 MV/cm
one monolayer (0.283 nm) narrower at best width: E up 8.3 meV
1 nm well = 3.5 monolayers
done: every assertion held
```
